# Why Neutral Shadowing Amplifies Relief in Deposition and Damps It in Etching: a numerical check

```python
# RESULT UNDER TEST: an isotropic, perfectly sticking neutral flux increases the
# peak-to-valley height H of a ridged surface h(x) in deposition and reduces H in
# etching, because peaks receive more flux than valleys in both cases.
# Flux per horizontal area, relative to an open flat surface:
#   G = [cos eR + cos eL + p (sin eR - sin eL)] / 2
# eR, eL: elevation angles of right and left horizons; p: slope dh/dx.
# sign = +1 deposition, -1 etching; depth D = thickness gained or lost by an
# open flat surface. Lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

PERIOD, HEIGHT, DEPTH, N = 200.0, 60.0, 30.0, 200
k = 2 * np.pi / PERIOD
amp = HEIGHT / 2
grid = np.arange(N) * PERIOD / N
cosine = amp * np.cos(k * grid)


def horizons(h, dx):
    """Largest upward secant slopes to the right and to the left."""
    n = len(h)
    i = np.arange(n)[:, None]
    o = np.arange(1, n + 1)[None, :]
    right = ((h[(i + o) % n] - h[:, None]) / (o * dx)).max(axis=1)
    left = ((h[(i - o) % n] - h[:, None]) / (o * dx)).max(axis=1)
    return right, left


def sky_flux(p, m_right, m_left):
    """Horizon formula; the local tangent also limits the view."""
    e_r = np.arctan(np.maximum(m_right, p))
    e_l = np.arctan(np.maximum(m_left, -p))
    return 0.5 * (np.cos(e_r) + np.cos(e_l) + p * (np.sin(e_r) - np.sin(e_l)))


def grid_evolve(h, sign, depth, step=0.5):
    """Godunov solution of dh/dD = sign * G, valid through kinks."""
    h = h.copy()
    dx = PERIOD / len(h)
    for _ in range(int(round(depth / step))):
        m_r, m_l = horizons(h, dx)
        back = (h - np.roll(h, 1)) / dx
        forw = (np.roll(h, -1) - h) / dx
        lo, hi = np.minimum(back, forw), np.maximum(back, forw)
        p_min = np.clip(np.where(m_l > m_r, m_l, -m_r), lo, hi)
        g_min = sky_flux(p_min, m_r, m_l)
        g_max = np.maximum(sky_flux(lo, m_r, m_l), sky_flux(hi, m_r, m_l))
        valley = back <= forw
        if sign > 0:
            h += step * np.where(valley, g_max, g_min)
        else:
            h -= step * np.where(valley, g_min, g_max)
    return h


def exchange(x, h):
    """Wall-to-wall view factors K[i, j], and unit normals, from the definition."""
    n = len(x)
    xr, xl = np.roll(x, -1), np.roll(x, 1)
    xr[-1] += PERIOD
    xl[0] -= PERIOD
    tx, th = (xr - xl) / 2, (np.roll(h, -1) - np.roll(h, 1)) / 2
    ds = np.hypot(tx, th)
    nx, nz = -th / ds, tx / ds
    K = np.zeros((n, n))
    i = np.arange(n)[:, None]
    for side in (1, -1):
        raw = i + side * np.arange(1, 2 * n + 1)[None, :]
        j = raw % n
        dx = x[j] + PERIOD * (raw // n) - x[:, None]
        dh = h[j] - h[:, None]
        r = np.hypot(dx, dh)
        slope = dh / np.abs(dx)
        visible = slope >= np.maximum.accumulate(slope, axis=1) - 1e-12
        cos_i = (nx[:, None] * dx + nz[:, None] * dh) / r
        cos_j = -(nx[j] * dx + nz[j] * dh) / r
        view = np.maximum(cos_i, 0) * np.maximum(cos_j, 0) * ds[j] / (2 * r)
        np.add.at(K, (np.broadcast_to(i, j.shape), j), view * visible)
    return K, nx, nz


def string_evolve(sign, depth, shadow=True, steps=40):
    """Surface points moved along their normals by the exchange-sum flux."""
    x, h = grid.copy(), cosine.copy()
    d = depth / steps

    def velocity(x, h):
        K, nx, nz = exchange(x, h)
        flux = 1 - K.sum(axis=1) if shadow else np.ones(len(x))
        return sign * flux * nx, sign * flux * nz

    for _ in range(steps):
        vx, vh = velocity(x, h)
        wx, wh = velocity(x + d * vx, h + d * vh)
        x, h = x + d * (vx + wx) / 2, h + d * (vh + wh) / 2
    return x, h


def ray_flux(x0, n_mu=400, n_az=400):
    """Three-dimensional sky integral with explicit ray blocking."""
    mu = (np.arange(n_mu) + 0.5) / n_mu
    az = (np.arange(n_az) + 0.5) * 2 * np.pi / n_az
    M, A = np.meshgrid(mu, az, indexing="ij")
    across = np.sqrt(1 - M**2) * np.cos(A)
    climb = M / np.abs(across)
    h0, p = amp * np.cos(k * x0), -amp * k * np.sin(k * x0)
    is_open = np.ones(M.shape, bool)
    for dist in np.arange(0.25, PERIOD + 0.1, 0.5):
        h_right = amp * np.cos(k * (x0 + dist))
        h_left = amp * np.cos(k * (x0 - dist))
        is_open &= h0 + dist * climb >= np.where(across > 0, h_right, h_left)
    weight = (M - p * across) / np.pi
    return (weight * is_open).sum() * (1 / n_mu) * (2 * np.pi / n_az)


def span(h):
    return h.max() - h.min()


# --- local flux: horizon formula against rays and against exchange sums
fine = np.arange(1000) * PERIOD / 1000
fine_r, fine_l = horizons(amp * np.cos(k * fine), PERIOD / 1000)
ray_rows = []
for index in (0, 100, 350, 500, 600):
    slope_here = -amp * k * np.sin(k * fine[index])
    formula = float(sky_flux(slope_here, fine_r[index], fine_l[index]))
    rays = ray_flux(fine[index])
    ray_rows.append((fine[index], formula, rays))
    assert abs(formula - rays) < 5e-3      # angular grid resolves edges to 1/400

K0, nx0, nz0 = exchange(grid, cosine)
sky0 = 1 - K0.sum(axis=1)
m_r0, m_l0 = horizons(cosine, PERIOD / N)
g0 = sky_flux(-amp * k * np.sin(k * grid), m_r0, m_l0)
exchange_error = np.abs(sky0 / nz0 - g0).max()
assert exchange_error < 0.01               # finite surface elements

# --- valley of a cosine: closed formula and quadratic small-slope law
u = brentq(lambda t: np.tan(t / 2) - t, 2.0, 3.0)
valley_slope = amp * k * np.sin(u)
valley_flux = 1 / np.sqrt(1 + valley_slope**2)
assert abs(valley_flux - ray_rows[3][2]) < 5e-3
assert abs(valley_flux - sky0[N // 2]) < 3e-3
small_ak = 0.1
K_small, _, _ = exchange(grid, small_ak / k * np.cos(k * grid))
small_deficit = K_small[N // 2].sum()
small_law = 0.5 * (small_ak * np.sin(u))**2
assert abs(small_deficit / small_law - 1) < 0.04

# --- evolution of the relief by two independent methods
x_dep, s_dep = string_evolve(+1, DEPTH)
x_etch, s_etch = string_evolve(-1, DEPTH)
g_dep = grid_evolve(cosine, +1, DEPTH)
g_etch = grid_evolve(cosine, -1, DEPTH)
assert abs(span(s_dep) - span(g_dep)) < 0.4
assert abs(span(s_etch) - span(g_etch)) < 0.4
assert span(s_dep) > HEIGHT + 2 and span(s_etch) < HEIGHT - 2
steepest = np.abs(np.diff(g_dep)).max() / (PERIOD / N)

# control: the same normal motion with the flux contrast switched off
control = [span(string_evolve(s, DEPTH, shadow=False)[1]) for s in (1, -1)]
assert max(abs(c - HEIGHT) for c in control) < 0.1

# crest radius changes by half the depth
radius0 = 1 / (amp * k**2)


def crest_radius(x, h):
    half, drop = (x[3] - x[-3] + PERIOD) / 2, h[0] - (h[3] + h[-3]) / 2
    return (half**2 + drop**2) / (2 * drop)


r_dep, r_etch = crest_radius(x_dep, s_dep), crest_radius(x_etch, s_etch)
assert abs(r_dep / (radius0 + DEPTH / 2) - 1) < 0.06
assert abs(r_etch / (radius0 - DEPTH / 2) - 1) < 0.06

# etching runs a smooth deposition backwards
returned = grid_evolve(g_dep, -1, DEPTH)
return_error = np.abs(returned - cosine).max()
assert return_error < 1.5                  # first-order grid smearing

# long etch, beyond the depth at which the crest becomes a kink
etch_100 = grid_evolve(cosine, -1, 100)
etch_150 = grid_evolve(etch_100, -1, 50)
etch_300 = grid_evolve(etch_150, -1, 150)
peak_speed = (etch_100.max() - etch_150.max()) / 50
assert HEIGHT > span(g_etch) > span(etch_100) > span(etch_150) > span(etch_300)
assert peak_speed > 1.05

# irregular relief: sign of the height change
irregular = (20 * np.cos(k * grid) + 8 * np.cos(2 * k * grid + 1)
             + 5 * np.cos(3 * k * grid + 2.5))
irregular_spans = {}
for sign in (1, -1):
    h, record = irregular, [span(irregular)]
    for _ in range(3):
        h = grid_evolve(h, sign, 10)
        record.append(span(h))
    irregular_spans[sign] = record
    assert np.all(sign * np.diff(record) > 0)

# --- partial sticking: re-emission refills the valley
sticking_rows = []
for S in (1.0, 0.5, 0.1):
    arrival = np.linalg.solve(np.eye(N) - (1 - S) * K0, sky0)
    sticking_rows.append((S, arrival[N // 2] / arrival[0]))
assert sticking_rows[0][1] < sticking_rows[1][1] < sticking_rows[2][1] < 1
assert sticking_rows[2][1] > 0.96

# --- process numbers, rough typical values
T_gas, p_cl, p_total = 500.0, 0.1, 5.0     # K, mTorr, mTorr
volume_per_cl, cl_per_si = 0.005, 4        # nm^3 per Cl atom, Cl atoms per Si
ion_current, ion_yield = 1.5, 2.0          # mA/cm2, Si atoms per ion
diameter = 0.4                             # nm, gas-kinetic
mtorr = const.torr * 1e-3
mass = 35.45 * const.atomic_mass
flux_m2 = p_cl * mtorr / np.sqrt(2 * np.pi * mass * const.k * T_gas)
speed = flux_m2 * 1e-18 * volume_per_cl    # nm/s
free_path_mm = 1e3 * const.k * T_gas / (
    np.sqrt(2) * np.pi * (diameter * 1e-9)**2 * p_total * mtorr)
knudsen = free_path_mm * 1e6 / PERIOD
noise = np.sqrt(DEPTH * volume_per_cl / 10.0**2)

# finite ion supply: occupied sites re-emit Cl; bare-site fraction is the sticking
ion_flux_cm2 = ion_current * 1e-3 / const.e
supply_ratio = ion_flux_cm2 * ion_yield / (flux_m2 * 1e-4 / cl_per_si)
arrival = np.ones(N)
for _ in range(300):
    bare = supply_ratio * nz0 / (supply_ratio * nz0 + arrival)
    updated = sky0 + K0 @ ((1 - bare) * arrival)
    change = np.abs(updated - arrival).max()
    arrival = updated
assert change < 1e-10
rate = bare * arrival
ion_contrast = 1 - rate[N // 2] / rate[0]
assert 0 < ion_contrast < 1 - valley_flux

print(f"Relief period: {PERIOD:.0f} nm; starting height H: {HEIGHT:.0f} nm")
print(f"Amplitude times wavenumber ak: {amp * k:.4f}")
print(f"Depth D of open flat surface: {DEPTH:.0f} nm")
print(f"Gas temperature (rough): {T_gas:.0f} K")
print(f"Cl partial pressure (rough): {p_cl:.1f} mTorr")
print(f"Volume per arriving Cl (rough): {volume_per_cl:.3f} nm^3")
print(f"Cl flux on open flat surface: {flux_m2 * 1e-4:.3e} cm^-2 s^-1")
print(f"Open-surface speed V: {speed:.3f} nm/s = {speed * 60:.1f} nm/min")
print(f"Time for depth D: {DEPTH / speed:.1f} s")
for position, formula, rays in ray_rows:
    print(f"G at x = {position:.0f} nm: formula {formula:.4f}, rays {rays:.4f}")
print(f"Largest error, exchange sum against formula: {exchange_error:.1e}")
print(f"Tangency root u: {u:.4f} rad; sin u: {np.sin(u):.4f}")
print(f"Valley horizon slope: {valley_slope:.4f}")
print(f"Valley horizon angle: {np.degrees(np.arctan(valley_slope)):.2f} deg")
print(f"Valley flux / crest flux: {valley_flux:.4f}")
print(f"Initial |dH/dD|: {1 - valley_flux:.4f}")
print(f"Initial |dH/dt|: {speed * (1 - valley_flux):.4f} nm/s")
print(f"Valley deficit at ak = {small_ak}: sum {small_deficit:.6f}, "
      f"quadratic law {small_law:.6f}")
print(f"H after deposition: string {span(s_dep):.2f} nm, grid {span(g_dep):.2f} nm")
print(f"H after etching: string {span(s_etch):.2f} nm, grid {span(g_etch):.2f} nm")
print(f"Steepest slope after deposition: {steepest:.3f}")
print(f"H, uniform normal flux: deposition {control[0]:.2f} nm, "
      f"etching {control[1]:.2f} nm")
print(f"Crest radius at start: {radius0:.2f} nm")
print(f"Crest radius after deposition: string {r_dep:.2f} nm, "
      f"law {radius0 + DEPTH / 2:.2f} nm")
print(f"Crest radius after etching: string {r_etch:.2f} nm, "
      f"law {radius0 - DEPTH / 2:.2f} nm")
print(f"Etch depth at which crest becomes a kink: {2 * radius0:.1f} nm")
print(f"Deposit then etch, largest profile error: {return_error:.2f} nm")
print(f"H after etch depth 100, 150, 300 nm: {span(etch_100):.2f}, "
      f"{span(etch_150):.2f}, {span(etch_300):.2f} nm")
print(f"Mean peak speed / V, etch depth 100 to 150 nm: {peak_speed:.3f}")
for sign, name in ((1, "deposition"), (-1, "etching")):
    values = ", ".join(f"{v:.2f}" for v in irregular_spans[sign])
    print(f"Irregular relief, {name}, H at D = 0, 10, 20, 30 nm: {values} nm")
for S, ratio in sticking_rows:
    print(f"Valley / crest arrival at sticking {S:.1f}: {ratio:.4f}")
print(f"Ion current (rough): {ion_current:.1f} mA/cm2; "
      f"yield (rough): {ion_yield:.1f} Si/ion")
print(f"Ion removal capacity / Cl-limited removal: {supply_ratio:.2f}")
print(f"Bare-site fraction at crest: {bare[0]:.3f}")
print(f"Crest-valley rate contrast with finite ion supply: {ion_contrast:.4f}")
print(f"Total pressure (rough): {p_total:.0f} mTorr; "
      f"collision diameter (rough): {diameter:.1f} nm")
print(f"Mean free path: {free_path_mm:.1f} mm; divided by period: {knudsen:.1e}")
print(f"Arrival-noise height on a 10 nm x 10 nm patch: {noise:.3f} nm")
print("done: every assertion held")
```

It prints:

```
Relief period: 200 nm; starting height H: 60 nm
Amplitude times wavenumber ak: 0.9425
Depth D of open flat surface: 30 nm
Gas temperature (rough): 500 K
Cl partial pressure (rough): 0.1 mTorr
Volume per arriving Cl (rough): 0.005 nm^3
Cl flux on open flat surface: 2.638e+16 cm^-2 s^-1
Open-surface speed V: 1.319 nm/s = 79.2 nm/min
Time for depth D: 22.7 s
G at x = 0 nm: formula 1.0000, rays 1.0000
G at x = 20 nm: formula 1.0625, rays 1.0624
G at x = 70 nm: formula 0.9559, rays 0.9558
G at x = 100 nm: formula 0.8258, rays 0.8258
G at x = 120 nm: formula 0.8894, rays 0.8893
Largest error, exchange sum against formula: 9.0e-05
Tangency root u: 2.3311 rad; sin u: 0.7246
Valley horizon slope: 0.6829
Valley horizon angle: 34.33 deg
Valley flux / crest flux: 0.8258
Initial |dH/dD|: 0.1742
Initial |dH/dt|: 0.2298 nm/s
Valley deficit at ak = 0.1: sum 0.002614, quadratic law 0.002625
H after deposition: string 65.92 nm, grid 65.90 nm
H after etching: string 55.32 nm, grid 55.31 nm
Steepest slope after deposition: 1.100
H, uniform normal flux: deposition 60.00 nm, etching 60.00 nm
Crest radius at start: 33.77 nm
Crest radius after deposition: string 48.59 nm, law 48.77 nm
Crest radius after etching: string 18.92 nm, law 18.77 nm
Etch depth at which crest becomes a kink: 67.5 nm
Deposit then etch, largest profile error: 0.15 nm
H after etch depth 100, 150, 300 nm: 45.87, 37.87, 22.18 nm
Mean peak speed / V, etch depth 100 to 150 nm: 1.082
Irregular relief, deposition, H at D = 0, 10, 20, 30 nm: 50.69, 52.68, 54.89, 57.35 nm
Irregular relief, etching, H at D = 0, 10, 20, 30 nm: 50.69, 48.74, 46.92, 44.82 nm
Valley / crest arrival at sticking 1.0: 0.8259
Valley / crest arrival at sticking 0.5: 0.9025
Valley / crest arrival at sticking 0.1: 0.9784
Ion current (rough): 1.5 mA/cm2; yield (rough): 2.0 Si/ion
Ion removal capacity / Cl-limited removal: 2.84
Bare-site fraction at crest: 0.739
Crest-valley rate contrast with finite ion supply: 0.1037
Total pressure (rough): 5 mTorr; collision diameter (rough): 0.4 nm
Mean free path: 14.6 mm; divided by period: 7.3e+04
Arrival-noise height on a 10 nm x 10 nm patch: 0.039 nm
done: every assertion held
```
